# Integrating-sphere multiplier: two derivations

## Setup and result

A hollow sphere of radius $R$ collects the total flux $\Phi$ of an LED. Conventions:

- $A_s=4\pi R^2$ is the area of the complete sphere.
- $f$ is the fraction of $A_s$ removed by ports. The LED face counts as a port. Ports return no light.
- The remaining wall, of area $(1-f)A_s$, is Lambertian with reflectance $\rho$, independent of angle and position.
- The LED is small, flush with the wall, faces inward and emits as a Lambertian source.
- $E$ is irradiance (incident flux per area), $L$ is the radiance of the wall.
- The interior is empty, with refractive index 1.
- $q=\rho(1-f)$, with $0<q<1$.

Claim:

$$L=\frac{\Phi}{\pi A_s}\,M,\qquad M=\frac{\rho}{1-\rho(1-f)} .$$

$M$ is the sphere multiplier. At fixed $f$,

$$\frac{d\ln L}{d\ln\rho}=\frac{1}{1-\rho(1-f)},$$

and after switch-off the light decays with a time constant of about

$$\tau_1=-\frac{4R}{3c\,\ln[\rho(1-f)]} .$$

If $\rho$ is constant over the LED spectrum, $\Phi$ may equally be luminous flux; $L$ is then luminance.

## Derivation 1: exchange factor and successive reflections

**Step 1: exchange factor.** Take two points on the sphere, a distance $S$ apart. The chord makes the same angle $\theta$ with both inward normals, and $S=2R\cos\theta$. A Lambertian element sends to an area $dA$ at the other point the fraction

$$dF=\frac{\cos\theta\,\cos\theta}{\pi S^2}\,dA=\frac{dA}{4\pi R^2}=\frac{dA}{A_s}.$$

The angle has cancelled. Light leaving any wall element is spread evenly over the complete sphere, ports included.

**Step 2: direct light.** The LED is itself a Lambertian element on the sphere. Its direct irradiance is therefore uniform:

$$E_0=\frac{\Phi}{A_s}.$$

**Step 3: one reflection.** Let $E_n$ be the irradiance by light that has been reflected $n$ times. The wall re-emits $\rho E_n$ per area. Summing over the wall with the exchange factor,

$$E_{n+1}=\int_{\text{wall}}\rho E_n\,\frac{dA}{A_s}=\rho(1-f)E_n=qE_n .$$

If $E_n$ is uniform, so is $E_{n+1}$. Since $E_0$ is uniform, every generation is.

**Step 4: sum.** Because $q<1$,

$$E=\sum_{n=0}^{\infty}E_n=\frac{\Phi}{A_s}\sum_{n=0}^{\infty}q^n=\frac{\Phi}{A_s(1-q)} .$$

A Lambertian wall has exitance $\pi L=\rho E$, hence

$$L=\frac{\rho E}{\pi}=\frac{\Phi}{\pi A_s}\,\frac{\rho}{1-\rho(1-f)} .$$

**Step 5: sensitivity.** From $\ln L=\ln\rho-\ln(1-q)+\text{const}$ and $dq/d\ln\rho=q$,

$$\frac{d\ln L}{d\ln\rho}=1+\frac{q}{1-q}=\frac{1}{1-q}.$$

**Step 6: mean flight.** By Step 1 the landing point is uniformly distributed over the sphere. The part of the sphere within chord length $S$ of the launch point is the fraction $S^2/(4R^2)$. The chord density is thus $p(S)=S/(2R^2)$ for $0<S<2R$, and

$$\bar S=\int_0^{2R}S\,\frac{S}{2R^2}\,dS=\frac{4R}{3},\qquad \bar t=\frac{4R}{3c}.$$

**Step 7: decay.** Give every flight the mean duration $\bar t$. After a time $t=n\bar t$ the fraction left is

$$q^n=e^{\,t\ln q/\bar t},\qquad\text{so}\qquad \tau_1=-\frac{\bar t}{\ln q}=-\frac{4R}{3c\ln q}.$$

**Step 8: spread of flight times.** Now keep the chord density, and treat the flight time as independent of whether the flight ends on a port. A launch rate $J\propto e^{-t/\tau}$ must satisfy

$$J(t)=q\int_0^{2R}p(S)\,J(t-S/c)\,dS .$$

With $y=S/(2R)$ and $x=2R/(c\tau)$ this becomes

$$1=q\int_0^1 2y\,e^{xy}\,dy .$$

The density $2y$ has mean $2/3$ and variance $1/18$. The logarithm of the integral is therefore $2x/3+x^2/36+\dots$ Writing $\ell=-\ln q$,

$$\ell=\frac{2x}{3}\left(1+\frac{x}{24}+\dots\right),\qquad \frac{\tau}{\tau_1}=\frac{3\ell}{2x}=1+\frac{\ell}{16}+\dots$$

The spread corrects $\tau_1$ by the relative amount $\ell/16$ to first order, which vanishes as $q\to1$.

## Derivation 2: energy balance of a photon gas

This route follows no individual reflection and uses no exchange factor.

**Step 1: field.** Take the light inside as uniform and isotropic, with energy density $u$. The radiance in each direction is $cu/(4\pi)$. The irradiance on any boundary element is

$$E=\int_0^{\pi/2}\frac{cu}{4\pi}\cos\theta\;2\pi\sin\theta\,d\theta=\frac{cu}{4}.$$

**Step 2: losses.** The wall absorbs $(1-\rho)(1-f)A_sE$. The ports remove $fA_sE$. Together,

$$P_{\text{loss}}=A_sE\,[(1-\rho)(1-f)+f]=A_sE\,[1-\rho(1-f)] .$$

**Step 3: balance.** The stored energy is $U=uV$ with $V=4\pi R^3/3$. It obeys

$$\frac{dU}{dt}=\Phi-P_{\text{loss}} .$$

**Step 4: steady state.** Setting $dU/dt=0$ gives

$$E=\frac{\Phi}{A_s[1-\rho(1-f)]} .$$

The Lambertian wall has $L=\rho E/\pi$, so

$$L=\frac{\Phi}{\pi A_s}\,\frac{\rho}{1-\rho(1-f)} .$$

This is the multiplier again. Differentiating $\ln L$ at fixed $f$,

$$\frac{d\ln L}{d\ln\rho}=\rho\left[\frac1\rho+\frac{1-f}{1-\rho(1-f)}\right]=\frac{1}{1-\rho(1-f)} .$$

**Step 5: decay.** Set $\Phi=0$ and insert $E=\frac{c}{4}\frac{U}{V}$:

$$\frac{dU}{dt}=-\frac{c(1-q)}{4}\,\frac{A_s}{V}\,U,\qquad \tau_2=\frac{4}{c(1-q)}\,\frac{V}{A_s}=\frac{4R}{3c(1-q)} .$$

**Step 6: comparison of the decay times.** Since $1-q=1-e^{-\ell}=\ell-\ell^2/2+\dots$,

$$\frac{\tau_2}{\tau_1}=\frac{\ell}{1-e^{-\ell}}=1+\frac{\ell}{2}+\dots$$

Both expressions share the limit $4R/[3c(1-q)]$ as $q\to1$. Relative to $\tau$ of Derivation 1, Step 8, $\tau_1$ is low by $\ell/16$ and $\tau_2$ is high by $7\ell/16$, to first order.

**Step 7: stored energy.** Derivation 1 gives an independent value of $U$. The LED and the wall together launch the flux $\Phi(1+q+q^2+\dots)=\Phi/(1-q)$, and each flight lasts $\bar t$ on average. Hence $U=\Phi\bar t/(1-q)=\Phi\tau_2$, the steady value of the balance. So $\tau_2$ is the mean residence time of the light, while $\tau_1$ estimates the constant of the late decay.

## Numbers for a coated model sphere

The wall reflectance is an assumed parameter, $\rho=0.97$; the values below belong to this model. Given are $R=0.25$ m, $f=0.02$ and an LED flux $\Phi=0.5$ W.

| Quantity | Value |
|---|---|
| $q=\rho(1-f)$ | 0.9506 |
| Multiplier $M$ | 19.6 |
| Wall radiance $L$ | 3.98 W m⁻² sr⁻¹ |
| Sensitivity $d\ln L/d\ln\rho$ | 20.2 |
| Mean flight time $\bar t$ | 1.11 ns |
| Decay time $\tau_1$ | 21.9 ns |
| Residence time $\tau_2$ | 22.5 ns |
| $\tau$ with chord spread | 22.0 ns |

**Where the flux goes.** The ports take the fraction $f/(1-q)$, here 40.5 %. The wall absorbs $(1-\rho)(1-f)/(1-q)$, here 59.5 %.

**Flux readout.** The LED flux follows from the wall radiance as $\Phi=\pi A_sL/M$. Suppose the value of $\rho$ used in $M$ is too high by a relative 0.100 %. To first order the inferred flux is then too low by the sensitivity times this error, 2.02 %.

## What each route assumes

**Common to both**

- Lambertian wall with one value of $\rho$, and ports that return no light.
- Linear reflection without change of wavelength.
- No objects inside that block or absorb light.

**Derivation 1**

- Spherical shape: it makes the exchange factor independent of position.
- Uniform direct irradiance $\Phi/A_s$. The flush Lambertian LED supplies it. An isotropic point source at the centre does too, since every surface point is then at distance $R$ and normal incidence.
- For $\tau_1$: equal flight times. For $\tau$: flight times independent of port losses.

The second premise can be dropped. Let a general LED pattern send the fraction $p$ of its flux straight into ports. The first reflection releases $\rho(1-p)\Phi$, which Step 1 spreads evenly. Later generations again multiply by $q$. A wall patch that receives no direct LED light then has

$$L_{\text{ind}}=\frac{\Phi}{\pi A_s}\,\frac{\rho^2(1-p)}{1-\rho(1-f)} .$$

At fixed $p$ and $f$ its sensitivity is $1+1/(1-q)$, because of the additional factor $\rho$. For the flush Lambertian LED, $p=f$, and $L_{\text{ind}}=qL$: the direct light contributes the remaining fraction $1-q$ of $L$.

**Derivation 2**

- Equal irradiance on wall and ports is postulated, whereas Derivation 1 obtains it from geometry.
- The steady result needs this equality but no isotropy in the volume, and no shape beyond the area $A_s$.
- The decay time needs more: the field must stay uniform and isotropic while it decays, so that $E=cu/4$ holds at each instant. The shape then enters through $V/A_s$.